# Why the Evanescent Electric Field of a TM Slab Mode Rotates: a numerical check

```python
"""
Result under test: in the cladding of a TM slab mode the electric field turns
in the plane of propagation (z) and slab normal (x), with
    E_z / E_x = -i gamma / beta      (upper cladding),
so the axis ratio is gamma/|beta| and the sense reverses with beta.
Symbols: beta = propagation constant, gamma = decay constant in the cladding,
kappa = transverse wave number in the core, k0 = omega/c, eps = permittivity,
H = magnetic field along y; time factor exp(-i omega t).
Gaussian atomic units inside; a positive turn is about +y, from z towards x.
The numerical mode comes from a finite-difference eigenproblem for H, and E
from numerical curls; the formulas come from the analytic slab solution.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
NM = 1e-9 / BOHR                       # one nanometre in bohr

# Chosen inputs; material and device values are rough typical ones
photon_ev = 0.25
thickness_nm = 600.0
n_core, n_clad = 4.0, 1.0
k0 = photon_ev / HARTREE_EV * sc.fine_structure
eps_core, eps_clad = n_core**2, n_clad**2


def analytic_mode(d_nm, index=n_core):
    """Fundamental TM mode from the transcendental slab equation."""
    half = 0.5 * d_nm * NM
    v = k0 * half * np.sqrt(index**2 - eps_clad)

    def mismatch(u):
        return u * np.tan(u) - index**2 / eps_clad * np.sqrt(v*v - u*u)

    u = brentq(mismatch, 1e-9, min(v, np.pi / 2) * (1 - 1e-12), xtol=1e-14)
    gamma = np.sqrt(v*v - u*u) / half
    return np.sqrt(eps_clad * k0**2 + gamma**2), gamma, u / half


STEP_NM, HALF_BOX_NM = 2.5, 12000.0
step = STEP_NM * NM
count = int(round(HALF_BOX_NM / STEP_NM))
x_nm = np.arange(-count, count + 1) * STEP_NM


def numerical_mode(d_nm):
    """Two largest beta^2 and the top profile of (H'/eps)' + k0^2 H = beta^2 H/eps."""
    middle = np.append(x_nm - STEP_NM / 2, x_nm[-1] + STEP_NM / 2)
    inv_eps = np.where(abs(middle) < d_nm / 2, 1 / eps_core, 1 / eps_clad)
    weight = 0.5 * (inv_eps[:-1] + inv_eps[1:])
    diagonal = (k0**2 - 2 * weight / step**2) / weight
    off = inv_eps[1:-1] / step**2 / np.sqrt(weight[:-1] * weight[1:])
    n = len(x_nm)
    values, vectors = eigh_tridiagonal(diagonal, off, select="i",
                                       select_range=(n - 2, n - 1))
    profile = vectors[:, -1] / np.sqrt(weight)
    return values, profile / profile[count]


def node(position_nm):
    return count + int(round(position_nm / STEP_NM))


def cladding_field(profile, beta, position_nm, z=0.0):
    """Complex (E_x, E_z) from the numerical curl of H(x) exp(i beta z)."""
    i = node(position_nm)
    dh_dz = profile[i] * (np.exp(1j * beta * (z + step))
                          - np.exp(1j * beta * (z - step))) / (2 * step)
    dh_dx = (profile[i+1] - profile[i-1]) / (2 * step) * np.exp(1j * beta * z)
    return np.array([dh_dz / (1j * k0 * eps_clad),
                     1j * dh_dx / (k0 * eps_clad)])


def follow_period(field):
    """Axis ratio, signed turns and |cos| of long axis to x, from the real field."""
    phase = np.linspace(0, 2 * np.pi, 1441)
    ex, ez = np.real(field[:, None] * np.exp(-1j * phase))
    length = np.hypot(ex, ez)
    angle = np.unwrap(np.arctan2(ex, ez))
    turns = (angle[-1] - angle[0]) / (2 * np.pi)
    top = np.argmax(length)
    return length.min() / length.max(), turns, abs(ex[top]) / length[top]


def spin_y(field):
    """y component of Im(E* x E)."""
    return 2 * np.imag(np.conj(field[1]) * field[0])


# Mode of the example: numerical against analytic
beta, gamma, kappa = analytic_mode(thickness_nm)
ratio = gamma / beta
n_eff = beta / k0
values, profile = numerical_mode(thickness_nm)
beta_num = np.sqrt(values[-1])
assert abs(beta_num / beta - 1) < 3e-4
assert values[0] < eps_clad * k0**2          # no second bound TM mode
face = thickness_nm / 2
slope = np.log(profile[node(face + 100)] / profile[node(face + 1000)]) / (900 * NM)
assert abs(slope / gamma - 1) < 5e-4

# Ellipse and its sense: both directions, both claddings, several heights
measured = {}
for direction in (1, -1):
    for side in (1, -1):
        for height in (50, 200, 1000):
            e = cladding_field(profile, direction * beta_num,
                               side * (face + height))
            axis_ratio, turns, along_x = follow_period(e)
            assert abs(axis_ratio / ratio - 1) < 5e-4
            assert abs(turns - direction * side) < 1e-6
            assert along_x > 0.9999
            expected = -1j * direction * side * ratio
            assert abs(e[1] / e[0] - expected) < 5e-4
            measured[direction, side] = (axis_ratio, turns)

# Circularity from the numerical field against 2r/(1+r^2)
forward = cladding_field(profile, beta_num, face + 200)
circularity = 2 * ratio / (1 + ratio**2)
assert abs(spin_y(forward) / np.sum(abs(forward)**2) - circularity) < 5e-4

# Field just inside the core, with a one-sided derivative
i = node(face)
inner_slope = (3*profile[i] - 4*profile[i-1] + profile[i-2]) / (2 * step)
core_ratio_num = abs(inner_slope / (beta_num * profile[i]))
core_ratio = eps_core / eps_clad * ratio
assert abs(core_ratio_num / core_ratio - 1) < 2e-3

# Thickness scan: numerical ellipse against sqrt(1 - eps_clad/n_eff^2)
scan = []
for d_nm in (500.0, 600.0, 800.0):
    b, g, _ = analytic_mode(d_nm)
    val, prof = numerical_mode(d_nm)
    e = cladding_field(prof, np.sqrt(val[-1]), d_nm / 2 + 200)
    from_index = np.sqrt(1 - eps_clad * k0**2 / b**2)
    assert abs(follow_period(e)[0] / from_index - 1) < 1e-3
    scan.append((d_nm, b / k0, from_index))
limit = np.sqrt(1 - eps_clad / eps_core)
assert scan[0][2] < scan[1][2] < scan[2][2] < limit < 1
thick = analytic_mode(20000.0)
assert abs(thick[1] / thick[0] - limit) < 1e-3

# Thin slab: solved mode equation against the law linear in thickness.
# The law omits terms of relative size (k0 d/2)^2 (eps_core - eps_clad)/3.
thin = {}
for d_nm, tolerance in ((50.0, 1e-2), (5.0, 2e-4)):
    b, g, _ = analytic_mode(d_nm)
    law = n_clad * k0 * d_nm * NM * (eps_core - eps_clad) / (2 * eps_core)
    assert abs(g / b / law - 1) < tolerance
    thin[d_nm] = (g / b, law)

# Forward wave plus a reflected one: full and partial reflection
rho = (n_eff - 1) / (n_eff + 1)              # crude Fresnel facet estimate
z_points = np.linspace(0, np.pi / beta_num, 401)


def with_reflection(amplitude, z):
    return (cladding_field(profile, beta_num, face + 200, z)
            + amplitude * cladding_field(profile, -beta_num, face + 200, z))


standing = [with_reflection(1.0, z) for z in z_points]
assert max(abs(spin_y(e)) / np.sum(abs(e)**2) for e in standing) < 1e-8
partial = [with_reflection(rho, z) for z in z_points]
spins = np.array([spin_y(e) for e in partial]) / spin_y(forward)
assert np.max(abs(spins - (1 - rho**2))) < 1e-6
component_ratio = np.array([abs(e[1] / e[0]) for e in partial])
low, high = ratio * (1 - rho) / (1 + rho), ratio * (1 + rho) / (1 - rho)
assert abs(component_ratio.min() / low - 1) < 1e-3
assert abs(component_ratio.max() / high - 1) < 1e-3

# Other neglected effects, from rough device values
width_nm, loss_db_cm, heating_k, dn_dt = 20000.0, 3.0, 50.0, 4e-4
gap_nm, band_gap_ev = 5000.0, 0.66
sideways = ratio * (np.pi / (width_nm * NM)) / beta
power_loss = loss_db_cm * np.log(10) / 10 / (1e7 * NM)
beta_lossy = beta + 0.5j * power_loss
gamma_lossy = np.sqrt(beta_lossy**2 - eps_clad * k0**2)
ez_lossy = -1j * gamma_lossy / beta_lossy
tilt = 0.5 * np.degrees(np.arctan2(2 * ez_lossy.real, 1 - abs(ez_lossy)**2))
hot = analytic_mode(thickness_nm, n_core + dn_dt * heating_k)
hot_ratio = hot[1] / hot[0]
substrate_change = 2 * np.exp(-2 * gamma * gap_nm * NM)
assert 2 * photon_ev < band_gap_ev
assert max(abs(tilt), substrate_change) < 0.01

print(f"photon energy: {photon_ev:.2f} eV")
print(f"vacuum wavelength: {2*np.pi/k0/NM:.1f} nm")
print(f"optical period: {sc.h/(photon_ev*sc.e)*1e15:.2f} fs")
print(f"slab thickness: {thickness_nm:.0f} nm")
print(f"core index (rough): {n_core:.1f}; cladding index: {n_clad:.1f}")
print(f"k0: {k0*NM:.4e} 1/nm")
print(f"beta, analytic: {beta*NM:.4e} 1/nm")
print(f"beta, numerical: {beta_num*NM:.4e} 1/nm")
print(f"gamma, analytic: {gamma*NM:.4e} 1/nm")
print(f"gamma, numerical slope: {slope*NM:.4e} 1/nm")
print(f"kappa: {kappa*NM:.4e} 1/nm")
print(f"effective index: {n_eff:.4f}")
print(f"field decay length: {1/gamma/NM:.1f} nm = {10/gamma/NM:.0f} angstrom")
print(f"axis ratio gamma/beta: {ratio:.4f}")
print(f"circularity 2r/(1+r^2): {circularity:.4f}")
for (direction, side), (axis_ratio, turns) in measured.items():
    way = "forward" if direction > 0 else "backward"
    place = "upper" if side > 0 else "lower"
    print(f"{way}, {place}: axis ratio {axis_ratio:.4f}, turns {turns:+.0f}")
for direction, way in ((1, "forward"), (-1, "backward")):
    e = cladding_field(profile, direction * beta_num, face + 200)
    e = e / e[0]
    for quarter in range(4):
        now = np.real(e * np.exp(-0.5j * np.pi * quarter))
        now = np.where(abs(now) < 1e-10, 0.0, now)
        print(f"{way}, {quarter}/4 period: Ex {now[0]:+.3f}, Ez {now[1]:+.3f}")
print(f"|Ez/Ex| just inside core, formula: {core_ratio:.2f}")
print(f"|Ez/Ex| just inside core, numerical: {core_ratio_num:.2f}")
for d_nm, index, r in scan:
    print(f"thickness {d_nm:.0f} nm: n_eff {index:.4f}, axis ratio {r:.4f}")
print(f"thick-slab limit of axis ratio: {limit:.4f}")
for d_nm, (solved, law) in thin.items():
    print(f"thickness {d_nm:.0f} nm: axis ratio {solved:.6f}, thin law {law:.6f}")
print(f"facet reflection, amplitude (crude): {rho:.3f}")
print(f"facet reflection, power (crude): {rho**2:.4f}")
print(f"|Ez/Ex| range with reflection: {low:.3f} to {high:.3f}")
print(f"spin left with reflection: {1-rho**2:.4f} of forward value")
print(f"membrane width (rough): {width_nm:.0f} nm")
print(f"peak sideways field |Ey|/|Ex|: {sideways:.4f}")
print(f"propagation loss (rough): {loss_db_cm:.1f} dB/cm")
print(f"ellipse tilt from loss: {abs(tilt):.1e} degree")
print(f"heating: {heating_k:.0f} K; dn/dT (rough): {dn_dt:.0e} 1/K")
print(f"axis ratio after heating: {hot_ratio:.4f}")
print(f"air gap to substrate (rough): {gap_nm:.0f} nm")
print(f"largest relative substrate change of |Ez/Ex| at lower slab face: {substrate_change:.1e}")
print(f"two-photon energy: {2*photon_ev:.2f} eV")
print(f"band gap (rough): {band_gap_ev:.2f} eV")
print("tests ok")
```

Printed output:

```
photon energy: 0.25 eV
vacuum wavelength: 4959.4 nm
optical period: 16.54 fs
slab thickness: 600 nm
core index (rough): 4.0; cladding index: 1.0
k0: 1.2669e-03 1/nm
beta, analytic: 2.0410e-03 1/nm
beta, numerical: 2.0410e-03 1/nm
gamma, analytic: 1.6002e-03 1/nm
gamma, numerical slope: 1.6002e-03 1/nm
kappa: 4.6386e-03 1/nm
effective index: 1.6110
field decay length: 624.9 nm = 6249 angstrom
axis ratio gamma/beta: 0.7840
circularity 2r/(1+r^2): 0.9711
forward, upper: axis ratio 0.7840, turns +1
forward, lower: axis ratio 0.7840, turns -1
backward, upper: axis ratio 0.7840, turns -1
backward, lower: axis ratio 0.7840, turns +1
forward, 0/4 period: Ex +1.000, Ez +0.000
forward, 1/4 period: Ex +0.000, Ez -0.784
forward, 2/4 period: Ex -1.000, Ez +0.000
forward, 3/4 period: Ex +0.000, Ez +0.784
backward, 0/4 period: Ex +1.000, Ez +0.000
backward, 1/4 period: Ex +0.000, Ez +0.784
backward, 2/4 period: Ex -1.000, Ez +0.000
backward, 3/4 period: Ex +0.000, Ez -0.784
|Ez/Ex| just inside core, formula: 12.54
|Ez/Ex| just inside core, numerical: 12.55
thickness 500 nm: n_eff 1.1837, axis ratio 0.5350
thickness 600 nm: n_eff 1.6110, axis ratio 0.7840
thickness 800 nm: n_eff 2.6966, axis ratio 0.9287
thick-slab limit of axis ratio: 0.9682
thickness 50 nm: axis ratio 0.029829, thin law 0.029694
thickness 5 nm: axis ratio 0.002970, thin law 0.002969
facet reflection, amplitude (crude): 0.234
facet reflection, power (crude): 0.0548
|Ez/Ex| range with reflection: 0.487 to 1.263
spin left with reflection: 0.9452 of forward value
membrane width (rough): 20000 nm
peak sideways field |Ey|/|Ex|: 0.0603
propagation loss (rough): 3.0 dB/cm
ellipse tilt from loss: 1.2e-03 degree
heating: 50 K; dn/dT (rough): 4e-04 1/K
axis ratio after heating: 0.7903
air gap to substrate (rough): 5000 nm
largest relative substrate change of |Ez/Ex| at lower slab face: 2.2e-07
two-photon energy: 0.50 eV
band gap (rough): 0.66 eV
tests ok
```
